# Heat conduction by modes of arbitrary damping

A soft polar mode in a ferroelectric memory oxide can be so strongly damped that it no longer oscillates. The classical formula below then still assigns it a thermal conductivity. It is derived twice, first from equilibrium fluctuations and then from a steady state in a temperature gradient.

## Common definitions

Let $u_i$ be mass-scaled displacements and $p_i=\dot u_i$. The index $i$ names a cell and a coordinate in it, and $x_i$ is the cell position along the heat flow. The real symmetric matrix $D$ holds the effective harmonic force constants. Give coordinate $i$ the energy

$$h_i=\tfrac12p_i^2+\tfrac12\sum_j u_iD_{ij}u_j .$$

With the spring forces $\dot p_i=-\sum_jD_{ij}u_j$, this gives $\dot h_i=\frac12\sum_jD_{ij}(u_ip_j-p_iu_j)$. The volume-integrated flux $J=\sum_i x_i\dot h_i$ becomes, after relabelling one term,

$$J=-\tfrac12\sum_{ij}K_{ij}\,p_iu_j,\qquad K=[x,D],\quad K_{ij}=(x_i-x_j)D_{ij}.$$

For Bloch waves $e^{iqx}$, $D(q)=\sum_X D(X)e^{-iqX}$, where $X$ is the cell separation along the flow. Wave-vector components across the flow are held fixed and included in the label $q$. Hence $K(q)=iD'(q)$ with $D'=dD/dq$.

The eigenvectors of $D(q)$ define modes $s$ with frequencies $\omega_s>0$, and $D'_{12}=e_1^\dagger D'e_2$. Uniform translations are excluded. The damping $\Gamma_s>0$ enters as

$$\ddot u_s+\Gamma_s\dot u_s+\omega_s^2u_s=\text{noise}.$$

A mode is overdamped when $\Gamma_s>2\omega_s$. All frequencies and rates are angular. Both derivations lead to

$$\boxed{\kappa=\frac{k_B}{2V}\sum_q\sum_{1,2}|D'_{12}|^2F_{12}},\qquad
F_{12}=\frac{\Gamma_1+\Gamma_2}{(\omega_1^2-\omega_2^2)^2+(\Gamma_1+\Gamma_2)(\Gamma_1\omega_2^2+\Gamma_2\omega_1^2)} .$$

Here $V$ is the crystal volume and the inner sum runs over ordered pairs, including $1=2$.

## Route A: equilibrium fluctuations

**Step 1: factorise.** The classical Green–Kubo formula is

$$\kappa=\frac{1}{Vk_BT^2}\int_0^\infty\langle J(t)J(0)\rangle\,dt,\qquad J=-\frac i2\sum_q\sum_{1,2}p^*_{q1}D'_{12}u_{q2}.$$

Assume that four-variable averages factorise into pair averages, and that different modes are uncorrelated. Define $C_s(t)=\langle u_s(t)u_s^*(0)\rangle$, which is real and even. Then

$$\langle p_s(t)p_s^*(0)\rangle=-\ddot C_s,\quad \langle p_s(t)u_s^*(0)\rangle=\dot C_s,\quad \langle u_s(t)p_s^*(0)\rangle=-\dot C_s .$$

There are two pairings. One joins equal wave vectors and gives $-\ddot C_1C_2$. The other joins $q$ with $-q$. Since $D'_{21}(-q)^*=-D'_{12}(q)^*$, it gives $+\dot C_1\dot C_2$. Therefore

$$\langle J(t)J(0)\rangle=\tfrac14\sum_q\sum_{1,2}|D'_{12}|^2\left(\dot C_1\dot C_2-\ddot C_1C_2\right).$$

Because $\dot C_1(0)=0$, integration by parts makes the two terms equal:

$$\kappa=\frac{1}{2Vk_BT^2}\sum_q\sum_{1,2}|D'_{12}|^2\int_0^\infty\dot C_1\dot C_2\,dt .$$

**Step 2: spectral form.** Let $S_s(\omega)=\int_{-\infty}^{\infty}C_s(t)e^{i\omega t}dt$. Parseval's theorem turns the time integral into

$$\int_0^\infty\dot C_1\dot C_2\,dt=\frac12\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,\omega^2S_1S_2,\qquad S_s=\frac{2k_BT\,\Gamma_s}{(\omega_s^2-\omega^2)^2+\Gamma_s^2\omega^2}.$$

**Step 3: integrate.** For $t>0$ the correlation obeys $\ddot C_s+\Gamma_s\dot C_s+\omega_s^2C_s=0$. Equipartition sets $C_s(0)=k_BT/\omega_s^2$. Write $\alpha_s+\beta_s=\Gamma_s$ and $\alpha_s\beta_s=\omega_s^2$. Then

$$\dot C_s=-k_BT\,g_s,\qquad g_s(t)=\frac{e^{-\alpha_st}-e^{-\beta_st}}{\beta_s-\alpha_s}.$$

The rates $\alpha_s,\beta_s$ are complex conjugates for an underdamped mode and real for an overdamped one. Their real parts are positive in both cases. The case $\alpha_s=\beta_s$ follows by continuity.

Let $P_2(z)=z^2+\Gamma_2z+\omega_2^2=(z+\alpha_2)(z+\beta_2)$. Integrating the four exponentials and combining them in pairs gives

$$\int_0^\infty g_1g_2\,dt=\frac{1}{\beta_1-\alpha_1}\left[\frac1{P_2(\alpha_1)}-\frac1{P_2(\beta_1)}\right]=\frac{\Gamma_1+\Gamma_2}{P_2(\alpha_1)P_2(\beta_1)} .$$

Since $\alpha_1^2=\Gamma_1\alpha_1-\omega_1^2$, we have $P_2(\alpha_1)=(\Gamma_1+\Gamma_2)\alpha_1-(\omega_1^2-\omega_2^2)$, and likewise for $\beta_1$. Multiplying the two factors produces the denominator of $F_{12}$. Thus $\int_0^\infty\dot C_1\dot C_2\,dt=(k_BT)^2F_{12}$, which gives the boxed result.

## Route B: steady state in a gradient

**Step 1: attach baths.** Impose the diagonal temperature matrix $\hat T=T+g\,x$, with a small gradient $g$, and work to first order in $g$. The equations of motion are

$$\dot u=p,\qquad \dot p=-Du-\Gamma p+\eta .$$

Take $\Gamma$ diagonal in the modes of $D$. The white noise $\eta$ has covariance strength $k_B(\Gamma\hat T+\hat T\Gamma)$.

**Step 2: balance the covariances.** Let $U=\langle uu^T\rangle$, $P=\langle pp^T\rangle$ and $Y=\langle up^T\rangle$. Stationarity of $U$ gives $Y^T=-Y$. The other two balances are

$$P-UD-Y\Gamma=0,$$

$$YD-DY=\Gamma P_1+P_1\Gamma,\qquad P=k_B\hat T+P_1 .$$

Multiply the first balance by $D$ from the left. Multiply its transpose by $D$ from the right and subtract. The matrix $U$ drops out:

$$[D,P]=DY\Gamma+\Gamma YD .$$

**Step 3: solve one mode pair.** Since $[D,\hat T]=-gK$, the source is translation invariant, and so are $Y$ and $P_1$. Their mode elements obey

$$(\omega_1^2-\omega_2^2)P_{1,12}-k_BgK_{12}=(\omega_1^2\Gamma_2+\omega_2^2\Gamma_1)Y_{12},$$

$$(\omega_2^2-\omega_1^2)Y_{12}=(\Gamma_1+\Gamma_2)P_{1,12}.$$

Eliminating $P_{1,12}$ yields $Y_{12}=-k_BgF_{12}K_{12}$.

**Step 4: read off the flux.** The mean flux is $\langle J\rangle=-\frac12\mathrm{Tr}(KY)$. Because $K$ is anti-Hermitian, $K_{12}K_{21}=-|D'_{12}|^2$, and

$$\langle J\rangle=-\frac{k_Bg}{2}\sum_q\sum_{1,2}|D'_{12}|^2F_{12}.$$

Fourier's law $\kappa=-\langle J\rangle/(Vg)$ gives the boxed result again. The baths add no net energy to a cell at this order, because the trace of $YD-DY$ vanishes at each $q$.

## Two checks on the formula

**Diagonal terms.** For one nondegenerate branch, $D'_{11}=2\omega_1v_1$ with group velocity $v_1=d\omega_1/dq$. Also $F_{11}=1/(2\Gamma_1\omega_1^2)$. The contribution is $k_Bv_1^2/(V\Gamma_1)$ at any damping.

**Underdamped pairs.** Define $v_{12}=D'_{12}/(\omega_1+\omega_2)$ and write a pair's contribution as $k_B|v_{12}|^2\tau_{12}/V$. Then

$$\tau_{12}=\tfrac12(\omega_1+\omega_2)^2F_{12},\qquad
\tau^{L}_{12}=\frac{(\Gamma_1+\Gamma_2)/2}{(\omega_1-\omega_2)^2+(\Gamma_1+\Gamma_2)^2/4}.$$

The ratio $\tau^L_{12}/\tau_{12}$ tends to 1 when both dampings tend to zero in fixed proportion. This holds for a fixed frequency gap and for a gap that shrinks in proportion to the dampings. At finite damping, comparing the denominators shows that the Lorentzian overestimates the pair when

$$\Gamma_1\omega_2^2+\Gamma_2\omega_1^2>\tfrac14(\Gamma_1+\Gamma_2)(\omega_1+\omega_2)^2 .$$

## Worked example: a soft mode in a cubic perovskite model

Consider a model of the cubic phase of BaTiO₃. Its cell volume is assumed equal to $a^2c$ of the tetragonal phase, with compiled values $a$ = 3.994 Å and $c$ = 4.034 Å at 300 K (listed by Wikipedia). This gives $v_c$ = 64.4 Å³.

The remaining parameters are assumed:

- The soft mode 2 has $\omega_2$ = 1.2 × 10¹³ s⁻¹ and $\Gamma_2$ = 3.6 × 10¹³ s⁻¹, so it is overdamped.
- The acoustic mode 1 has $\Gamma_1$ = 10¹² s⁻¹.
- The coupling speed is $|v_{12}|$ = 2000 m/s.
- Two cases use $\omega_1$ = 6 × 10¹² s⁻¹ and 2 × 10¹³ s⁻¹.

To obtain a conductivity, let every wave vector carry the same pair. With one wave vector per cell, both orders together give $\kappa_{\rm pair}=2k_B|v_{12}|^2\tau_{12}/v_c$.

| $\omega_1$ (s⁻¹) | $\kappa_{\rm pair}$, full (W/(m K)) | $\kappa_{\rm pair}$, Lorentzian (W/(m K)) | Lorentzian / full |
|---|---|---|---|
| 6 × 10¹² | 0.158 | 0.0839 | 0.530 |
| 2 × 10¹³ | 0.0539 | 0.0782 | 1.45 |

In this model the Lorentzian underestimates the first pair and overestimates the second. The soft mode is the same in both cases, so its damping alone does not fix the sign of the error.

## What each route assumes

Both routes use classical statistics, the harmonic flux $J$, positive mode frequencies, and frequency-independent damping that is diagonal in the modes.

| | Route A | Route B |
|---|---|---|
| State | Equilibrium at one temperature | Steady state, first order in $g$ |
| Transport input | Green–Kubo formula | Fourier's law |
| Closure | Pair factorisation, uncorrelated modes | Linear equations close the covariances |
| Damping | Sets the decay of $C_s(t)$ | Comes from baths with the stated noise |
| Left out | Correlations beyond pair averages | Energy carried between cells by the baths |

Route A needs no model of the baths, while Route B needs no factorisation of four-variable averages.